# Return Probability of a Nearest-Neighbour Walker on the Diamond Lattice: a numerical check

```python
"""
Result under test: a memoryless nearest-neighbour walker on the diamond lattice
has G_dia = (4/3) G_fcc expected visits to its start (start included), and
returns with probability F = 1 - 1/G_dia, about 0.442.

Symbols: a = cubic edge, b = sqrt(3) a/4 = bond, lambda = mean of the 12 fcc
phase factors, gamma = mean of the 4 bond phase factors, R = radius of an
absorbing sphere, q = fraction of hops that go to second neighbours.
Integer lattice coordinates are in units of a/4.
The example is interstitial iron in silicon with rough input values.
"""
import itertools
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import coo_matrix, identity
from scipy.sparse.linalg import spsolve
from scipy.special import gammaln
from scipy.stats import poisson

BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
FCC = np.array([v for v in itertools.product((-2, 0, 2), repeat=3)
                if np.count_nonzero(v) == 2])
rng = np.random.default_rng(12345)

# ---- structure-factor identity, from the actual bond vectors -------------
k = rng.uniform(-3, 3, (200, 3))
gamma = np.exp(1j * k @ BONDS.T).mean(axis=1)
lam_k = np.exp(1j * k @ FCC.T).mean(axis=1).real
assert np.allclose(abs(gamma)**2, (1 + 3 * lam_k) / 4, atol=1e-12)

# ---- one-dimensional formula for the diamond Green function --------------
mp.mp.dps = 25
G_mp = 2 / mp.pi * mp.quad(lambda w: 1 / mp.agm(1, mp.sin(w) / 2),
                           [0, mp.pi / 2])
G_dia = float(G_mp)
closed = 12 * mp.gamma(mp.mpf(1) / 3)**6 / (
    mp.mpf(2)**(mp.mpf(14) / 3) * mp.pi**4)
closed_difference = float(abs(G_mp - closed))
assert closed_difference < 1e-12


def gauss_green(nodes):
    """Gauss rule after w = (pi/2) s^3, which softens the endpoint log."""
    s, weight = np.polynomial.legendre.leggauss(nodes)
    s, weight = (s + 1) / 2, weight / 2
    vals = [3 * t**2 / float(mp.agm(1, mp.sin(mp.pi * t**3 / 2) / 2))
            for t in s]
    return float(weight @ np.array(vals))


gauss20, gauss40 = gauss_green(20), gauss_green(40)
assert abs(gauss40 - G_dia) < 1e-6

# the two inner integrals, each at a generic point
cx, cy = np.cos(0.7), np.cos(1.9)
direct = quad(lambda z: 1 / (1 - (cx*cy + (cx + cy)*np.cos(z)) / 3),
              0, np.pi)[0] / np.pi
cu, cv = np.cos(0.35)**2, np.cos(0.95)**2
assert abs(direct - 0.75 / np.sqrt((1 - cu*cv) * (1 - (1-cu)*(1-cv)))) < 1e-9
u = 0.4
inner = quad(lambda v: 1 / np.sqrt((1 - (np.cos(u)*np.cos(v))**2)
                                  * (1 - (np.sin(u)*np.sin(v))**2)),
             0, np.pi / 2)[0]
assert abs(inner - np.pi / 2 / float(mp.agm(1, np.sin(u)*np.cos(u)))) < 1e-9


# ---- fcc Green function from its three-dimensional definition ------------
def fcc_lambda(n):
    c = np.cos((np.arange(n) + 0.5) * np.pi / n)
    x, y, z = c[:, None, None], c[None, :, None], c[None, None, :]
    return (x*y + y*z + z*x) / 3


mesh40, mesh80 = [np.mean(1 / (1 - fcc_lambda(n))) for n in (40, 80)]
mesh20 = np.mean(1 / (1 - fcc_lambda(20)))
G_fcc = 2 * mesh80 - mesh40          # removes the leading 1/n mesh error
fcc_shift = G_fcc - (2 * mesh40 - mesh20)
assert abs(fcc_shift) < 1e-3

# ---- diamond visits from exact walk counts -------------------------------
M = 3000
logfact = gammaln(np.arange(2 * M + 1) + 1.0)
p = np.ones(M + 1)                   # p[n]: at home after 2n hops
for n in range(1, M + 1):
    j = np.arange(n + 1)
    i = n - j
    logs = (2 * (logfact[n] - logfact[j] - logfact[i])
            + logfact[2*j] - 2*logfact[j] + logfact[2*i] - 2*logfact[i])
    p[n] = np.exp(logs - n * np.log(16)).sum()
tail_coefficient = (8 / np.pi)**1.5 / 4
G_series = p.sum() + tail_coefficient / np.sqrt(2 * M + 1)
assert abs(G_series - G_dia) < 2e-5
assert abs(G_series / G_fcc - 4 / 3) < 3e-4
F = 1 - 1 / G_dia
F_fcc = 1 - 1 / G_fcc
assert abs(F - (0.25 + 0.75 * F_fcc)) < 2e-4

# ---- real-space propagation of both walks --------------------------------
box = 52
dia = np.zeros((box,) * 3)
dia[0, 0, 0] = 1
fcc = dia.copy()
p_real, q_real = [1.0], [1.0]
for n in range(12):
    for sign in (1, -1):
        dia = sum(np.roll(dia, tuple(sign * e), (0, 1, 2)) for e in BONDS) / 4
    fcc = sum(np.roll(fcc, tuple(e), (0, 1, 2)) for e in FCC) / 12
    p_real.append(dia[0, 0, 0])
    q_real.append(fcc[0, 0, 0])
assert np.allclose(p_real, p[:13], rtol=1e-9)
z = 0.6
left = sum(v * z**(2*n) for n, v in enumerate(p_real))
right = sum(v * (3*z*z / (4-z*z))**n for n, v in enumerate(q_real))
assert abs(left - right / (1 - z*z/4)) < 1e-6

# ---- first-return probabilities by renewal -------------------------------
f = np.zeros(M + 1)
for n in range(1, M + 1):
    f[n] = p[n] - f[1:n] @ p[n-1:0:-1]
cumulative = np.cumsum(f)
missing = F - cumulative[-1]
assert abs(missing * G_dia**2 * np.sqrt(2*M) / tail_coefficient - 1) < 0.01


# ---- finite clusters with an absorbing exterior --------------------------
def cluster_visits(radius, home_prob=0.25, long_fraction=0.0):
    """Visits to the centre; radius in units of a."""
    size = int(4 * radius)
    axis = np.arange(-size - 4, size + 5)
    x, y, w = np.meshgrid(axis, axis, axis, indexing="ij")
    total = (x + y + w) % 4
    even = (x % 2 == 0) & (y % 2 == 0) & (w % 2 == 0) & (total == 0)
    odd = (x % 2 == 1) & (y % 2 == 1) & (w % 2 == 1) & (total == 3)
    inside = (even | odd) & (x*x + y*y + w*w <= size**2)
    count = int(inside.sum())
    index = np.full(inside.shape, -1)
    index[inside] = np.arange(count)
    points = np.argwhere(inside)
    direction = np.where(odd[inside], -1, 1)[:, None]
    centre = np.array([size + 4] * 3)
    home = index[tuple(centre)]
    shell = index[tuple((centre + BONDS).T)]
    rows, cols, vals = [], [], []
    jumps = [(direction * e, (1-long_fraction) / 4, True) for e in BONDS]
    if long_fraction:
        jumps += [(e, long_fraction / 12, False) for e in FCC]
    for step, probability, short in jumps:
        target = index[tuple((points + step).T)]
        value = np.full(count, probability)
        if short and home_prob != 0.25:
            value[shell] = np.where(target[shell] == home, home_prob,
                                    (1 - home_prob) / 3)
        keep = target >= 0
        rows.append(np.flatnonzero(keep))
        cols.append(target[keep])
        vals.append(value[keep])
    hop = coo_matrix((np.concatenate(vals),
                      (np.concatenate(rows), np.concatenate(cols))),
                     shape=(count, count))
    source = np.zeros(count)
    source[home] = 1
    matrix = (identity(count) - hop).tocsc()
    return spsolve(matrix, source, permc_spec="MMD_AT_PLUS_A")[home]


R_small, R_big = 4, 6
G_small, G_big = cluster_visits(R_small), cluster_visits(R_big)
corrected_small = G_small + 1 / (np.pi * R_small)
corrected_big = G_big + 1 / (np.pi * R_big)
assert abs(corrected_big - G_dia) < 0.06 / (np.pi * R_big)


def biased_return(home_prob, ordinary_return):
    regain = (ordinary_return - 0.25) / (0.75 * ordinary_return)
    return home_prob / (1 - (1 - home_prob) * regain)


G_test = cluster_visits(R_small, home_prob=0.6)
assert abs(1 - 1/G_test - biased_return(0.6, 1 - 1/G_small)) < 1e-9


# ---- occasional hops to second neighbours --------------------------------
def long_hop_visits(q, mesh):
    A = 1 - (1-q)**2 / 4
    smooth = np.mean(q * (A-q) / ((A-q*q) * (A-q*q*fcc_lambda(mesh))))
    return (1-q) / (A-q*q) * 0.75 * G_dia + smooth


q_long = 0.10
G_long = long_hop_visits(q_long, 24)
long_shift = G_long - long_hop_visits(q_long, 12)
assert abs(long_shift) < 1e-8
mean_square = (1-q_long) * 3/16 + q_long / 2
far_visits = (3/16) / mean_square / (np.pi * R_big)
G_long_cluster = cluster_visits(R_big, long_fraction=q_long)
assert abs(G_long_cluster + far_visits - G_long) < 0.07 * far_visits
F_long = 1 - 1 / G_long

# ---- interstitial iron in silicon: rough inputs --------------------------
a_nm, barrier_eV, attempt = 0.543, 0.70, 3e12
epsilon_r, duration, sink_nm, lowering_eV = 11.7, 1.0, 100.0, 0.05
b_nm = np.sqrt(3) * a_nm / 4
kB_eV = const.k / const.e
temperatures = (1000.0, 300.0)
rates = [4 * attempt * np.exp(-barrier_eV / (kB_eV*T)) for T in temperatures]
diffusion = [rate * (b_nm * 1e-7)**2 / 6 for rate in rates]
coulomb_eV_nm = const.e / (4*np.pi*const.epsilon_0*epsilon_r) * 1e9
onsager = [coulomb_eV_nm / (kB_eV * T) for T in temperatures]
home_probs = [np.exp(lowering_eV / (kB_eV*T)) for T in temperatures]
home_probs = [w / (w + 3) for w in home_probs]
F_biased = [biased_return(prob, F) for prob in home_probs]
F_sink = 1 - 1 / (G_dia - a_nm / (np.pi * sink_nm))
missing_hot = tail_coefficient / np.sqrt(rates[0]*duration) / G_dia**2
mean_hops = rates[1] * duration
F_cold = f[1:] @ poisson.sf(2*np.arange(1, M+1) - 1, mean_hops)

# direct simulation of one second at the lower temperature
walkers = 200000
hops = rng.poisson(mean_hops, walkers)
position = np.zeros((walkers, 3), dtype=int)
returned = np.zeros(walkers, dtype=bool)
for step in range(hops.max()):
    active = hops > step
    choice = BONDS[rng.integers(0, 4, walkers)]
    position += (1 if step % 2 == 0 else -1) * choice * active[:, None]
    returned |= active & ~position.any(axis=1)
F_simulated = returned.mean()
sigma = np.sqrt(F_cold * (1-F_cold) / walkers)
assert abs(F_simulated - F_cold) < 5 * sigma
square_ratio = (position**2).sum(axis=1).mean() / (3 * mean_hops)
assert abs(square_ratio - 1) < 0.015

# ---- numbers for the text ------------------------------------------------
print(f"diamond visits G_dia = {G_dia:.10f}")
print(f"diamond return probability F = {F:.10f}")
print(f"mean number of returns = {G_dia-1:.6f}")
print(f"gamma-form difference = {closed_difference:.1e}")
print(f"Gauss shift, 20 to 40 nodes = {gauss40-gauss20:.2e}")
print(f"fcc visits, 3D mesh = {G_fcc:.6f}")
print(f"fcc extrapolated mesh shift = {fcc_shift:.2e}")
print(f"fcc return probability = {F_fcc:.6f}")
print(f"diamond visits, walk series = {G_series:.7f}")
print(f"series/fcc-mesh ratio = {G_series/G_fcc:.6f}")
for n in (1, 2, 5, 50, 500):
    print(f"returned by hop {2*n} = {cumulative[n]:.6f}")
print(f"visit-tail coefficient = {tail_coefficient:.5f}")
print(f"cluster R={R_small}a: raw, corrected G = "
      f"{G_small:.5f}, {corrected_small:.5f}")
print(f"cluster R={R_big}a: raw, corrected G = "
      f"{G_big:.5f}, {corrected_big:.5f}")
print(f"corrected cluster shift = {corrected_big-corrected_small:.2e}")
print(f"Si edge a, hop length b = {a_nm:.3f}, {b_nm:.4f} nm")
print(f"barrier = {barrier_eV:.2f} eV")
print(f"attempt rate per saddle = {attempt:.1e} 1/s")
print(f"time considered = {duration:.1f} s")
for i, T in enumerate(temperatures):
    print(f"{T:.0f} K: total hop rate = {rates[i]:.3e} 1/s")
    print(f"{T:.0f} K: diffusion coefficient = {diffusion[i]:.3e} cm2/s")
    print(f"{T:.0f} K: biased home-hop probability = {home_probs[i]:.4f}")
    print(f"{T:.0f} K: F with lower last barrier = {F_biased[i]:.4f}")
    print(f"{T:.0f} K: unscreened Coulomb radius = {onsager[i]:.3f} nm")
print(f"last-barrier lowering = {lowering_eV:.2f} eV")
print(f"1000 K: F missing after time = {missing_hot:.2e}")
print(f"300 K: return within time = {F_cold:.5f}")
print(f"300 K: simulated return = {F_simulated:.5f}")
print(f"simulation standard error = {sigma:.5f}")
print(f"simulated r^2/(hops b^2) = {square_ratio:.4f}")
print(f"sink radius = {sink_nm:.0f} nm; F = {F_sink:.6f}")
print(f"long-hop fraction = {q_long:.2f}; G = {G_long:.5f}")
print(f"F with long hops = {F_long:.5f}")
print(f"long-hop mesh shift in G = {long_shift:.1e}")
print(f"relative permittivity = {epsilon_r:.1f}")
print(f"Coulomb energy at one hop length = {coulomb_eV_nm/b_nm:.3f} eV")
print("all tests passed")
```

Output:

```
diamond visits G_dia = 1.7928815776
diamond return probability F = 0.4422386774
mean number of returns = 0.792882
gamma-form difference = 1.3e-25
Gauss shift, 20 to 40 nodes = 2.53e-08
fcc visits, 3D mesh = 1.344661
fcc extrapolated mesh shift = 3.65e-06
fcc return probability = 0.256318
diamond visits, walk series = 1.7928821
series/fcc-mesh ratio = 1.333334
returned by hop 2 = 0.250000
returned by hop 4 = 0.296875
returned by hop 10 = 0.345627
returned by hop 100 = 0.410740
returned by hop 1000 = 0.432248
visit-tail coefficient = 1.01590
cluster R=4a: raw, corrected G = 1.71592, 1.79550
cluster R=6a: raw, corrected G = 1.74089, 1.79394
corrected cluster shift = -1.56e-03
Si edge a, hop length b = 0.543, 0.2351 nm
barrier = 0.70 eV
attempt rate per saddle = 3.0e+12 1/s
time considered = 1.0 s
1000 K: total hop rate = 3.559e+09 1/s
1000 K: diffusion coefficient = 3.279e-07 cm2/s
1000 K: biased home-hop probability = 0.3732
1000 K: F with lower last barrier = 0.5862
1000 K: unscreened Coulomb radius = 1.428 nm
300 K: total hop rate = 2.088e+01 1/s
300 K: diffusion coefficient = 1.924e-15 cm2/s
300 K: biased home-hop probability = 0.6975
300 K: F with lower last barrier = 0.8458
300 K: unscreened Coulomb radius = 4.761 nm
last-barrier lowering = 0.05 eV
1000 K: F missing after time = 5.30e-06
300 K: return within time = 0.37206
300 K: simulated return = 0.37401
simulation standard error = 0.00108
simulated r^2/(hops b^2) = 0.9956
sink radius = 100 nm; F = 0.441700
long-hop fraction = 0.10; G = 1.64782
F with long hops = 0.39314
long-hop mesh shift in G = 0.0e+00
relative permittivity = 11.7
Coulomb energy at one hop length = 0.523 eV
all tests passed
```
